# Nonlocal resistance change of a spin valve with tunnel contacts

**Q.** A ferromagnetic contact drives current into a channel, and all of it leaves through the left end. You place a second ferromagnet to the right, where no current flows, and expect its voltage to depend on its magnetization. What could it be measuring?

**A.** It measures a difference between the electrochemical potentials of the two spin species, which can exist where the net current is zero. Let the injector sit at $x=0$ and the detector at $x=L$. The detector draws no current, and its voltage is read against a nonmagnetic electrode at the far right end. The channel has cross-section $A$ and conductivity $\sigma$, shared equally by the two spins. The magnetizations are collinear, and there is no transverse magnetic field to turn the spins.

I use atomic units in the algebra, so $e=1$ and the electron charge is $-1$. If $\mu_\uparrow,\mu_\downarrow$ are the electrochemical potentials, the corresponding voltages are $V_\uparrow=-\mu_\uparrow$ and $V_\downarrow=-\mu_\downarrow$. Define

$$\phi=\tfrac12(V_\uparrow+V_\downarrow),\qquad v=\tfrac12(V_\uparrow-V_\downarrow).$$

In linear response each spin carries $I_{\uparrow,\downarrow}=-(\sigma A/2)\,V'_{\uparrow,\downarrow}$, counted positive towards $+x$. The sum and difference are

$$I_{ch}=-\sigma A\,\phi',\qquad I_{spin}=-\sigma A\,v'.$$

To the right of the injector $I_{ch}=0$, so $\phi$ is flat there. Nothing in this forces $v'$ to vanish: opposite currents of up and down electrons can flow with no net charge current.

**Q.** Those opposite currents must die out somewhere. What sets the distance?

**A.** Spin relaxation does. Let $\nu=dn/dE_F$ be the total density of states for both spins. Each species holds $\nu/2$, so the spin density is

$$s=n_\uparrow-n_\downarrow=\frac{\nu}{2}(\mu_\uparrow-\mu_\downarrow)=-\nu v.$$

The charge is $-1$, so the difference of the two charge densities is $-s=\nu v$. I define $\tau$ by the free decay $s\propto e^{-t/\tau}$. In the steady state the divergence of the spin current balances this loss:

$$I_{spin}'=-\frac{A\nu v}{\tau}\quad\Rightarrow\quad \sigma v''=\frac{\nu v}{\tau}.$$

The diffusion constant $D$ enters through the Einstein relation. At uniform electrostatic potential, $n_\uparrow'=(\nu/2)\mu_\uparrow'$. The particle flux is then $-Dn_\uparrow'=-D(\nu/2)\mu_\uparrow'$, while the conductivity gives $-(\sigma/2)\mu_\uparrow'$. Hence $\sigma=\nu D$, and

$$v''=\frac{v}{\lambda^2},\qquad \lambda=\sqrt{D\tau}.$$

**Q.** That gives a decay length but no amplitude. Suppose the injector feeds in a spin current $S$. How large is $v$?

**A.** Take both arms much longer than $\lambda$. The decaying solution is $v=v_0e^{-|x|/\lambda}$. Just to the right of the source the spin current is $-\sigma Av'=\sigma Av_0/\lambda$, flowing right. By symmetry an equal amount flows left. The two outflows must add up to $S$:

$$S=\frac{2\sigma A}{\lambda}v_0.$$

With the channel spin resistance defined as $R_s=\lambda/(\sigma A)$, this becomes

$$v(x)=\frac{R_sS}{2}e^{-|x|/\lambda}.$$

$R_s$ is the ordinary resistance of one diffusion length of channel. The factor $1/2$ comes from the two arms: half the spin goes to the side where there is no detector.

**Q.** You assumed a value of $S$. A contact is given a charge current $I$, not a spin current.

**A.** The tunnel barrier connects them. Let its total conductance be $G=1/R_c$, divided as

$$G_\uparrow=\frac{G(1+P)}2,\qquad G_\downarrow=\frac{G(1-P)}2,$$

so that $P=(G_\uparrow-G_\downarrow)/(G_\uparrow+G_\downarrow)$. "Up" refers to a fixed axis in space, so reversing the magnetization changes $P$ to $-P$. I neglect the spin accumulation inside the ferromagnet, which therefore has one voltage $V_F$. The currents into the channel are

$$I_\uparrow=G_\uparrow(V_F-\phi-v),\qquad I_\downarrow=G_\downarrow(V_F-\phi+v).$$

Add and subtract them:

$$I=G(V_F-\phi)-GPv,\qquad S=GP(V_F-\phi)-Gv.$$

The first equation gives $G(V_F-\phi)=I+GPv$. Inserted in the second, it yields

$$S=PI+GP^2v-Gv=PI-\frac{(1-P^2)v}{R_c}.$$

The first term is injection. The second is backflow: the accumulated spins leak into the contact that produced them. If $R_c\gg R_s$, the second term is small and $S\simeq PI$.

**Q.** And the detector? It has no current, so it seems to have no reason to prefer one spin.

**A.** It has no *net* current. Setting $I=0$ in the same contact equation gives

$$V_F-\phi=Pv(L).$$

The floating metal settles at an average of $V_\uparrow$ and $V_\downarrow$ weighted by the tunnel conductances. With unequal weights, that average differs from $\phi$. The far right electrode reads $\phi$ itself, since $v$ has decayed there and $\phi$ is flat.

**Q.** Then put the pieces together. What is the resistance change when one magnet is reversed?

**A.** For injector polarization $P_1$ and detector polarization $P_2$, the tunnel limit gives

$$\frac{V}{I}=\frac{P_2v(L)}{I}=\frac{P_1P_2R_s}{2}e^{-L/\lambda}.$$

Identical contacts have $P_1=P_2=P$ when parallel and $P_1P_2=-P^2$ when antiparallel. The change, parallel minus antiparallel, is

$$\boxed{\Delta R=\frac{P^2R_s}{2}e^{-L/\lambda}-\left(-\frac{P^2R_s}{2}e^{-L/\lambda}\right)=P^2R_s\,e^{-L/\lambda}.}$$

One factor $P$ comes from making the spin accumulation and the other from reading it. The factor $1/2$ from the two arms is cancelled by the 2 from comparing two opposite signals.

**Q.** I distrust "backflow is small". The detector also drains spin, which changes $v$ at the injector. Can you solve the coupled problem?

**A.** Yes. Write $E=e^{-L/\lambda}$, and let $v_1,v_2$ be the values of $v$ at the two contacts. Each contact is a source for both positions:

$$v_1=\frac{R_s}{2}(S_1+ES_2),\qquad v_2=\frac{R_s}{2}(ES_1+S_2).$$

With $a_i=(1-P_i^2)R_s/(2R_{c,i})$ and $J=P_1IR_s/2$, the contact equations read

$$\frac{R_sS_1}{2}=J-a_1v_1,\qquad \frac{R_sS_2}{2}=-a_2v_2.$$

Substitution gives

$$(1+a_1)v_1=J-a_2Ev_2,\qquad (1+a_2)v_2=E(J-a_1v_1).$$

Multiply the second equation by $1+a_1$ and use the first to remove $v_1$:

$$(1+a_1)(1+a_2)v_2=E\left[(1+a_1)J-a_1J+a_1a_2Ev_2\right]=EJ+a_1a_2E^2v_2.$$

Solving for $v_2$ and using $\Delta R=2P_2v_2/I$,

$$\Delta R=\frac{P_1P_2R_sE}{(1+a_1)(1+a_2)-a_1a_2E^2}.$$

Here $P_1,P_2$ are the values in the parallel state. The $a_i$ contain $P_i^2$, so reversing a magnet flips the sign of the signal and leaves its size alone. For equal contacts with $a\ll1$, the simple law is reduced by the fraction $2a$ to leading order.

I compared both laws with a numerical resistor network that has separate up and down nodes and spin-flip links built from $\nu$ and $\tau$. With contacts of $5\times10^4$ ohm, $P=0.3$ and separations of 500, 1000 and 3000 nm, and also $P=0.6$ at 1000 nm, the simple law agreed to within $1\times10^{-4}$ of its value. With $P_1=0.3$, $P_2=0.5$ and contact resistances from 0.5 to 500 ohm, the general law agreed to within $1\times10^{-5}$. The channel was the one used in the example below.

**Q.** What replaces the simple law if the contact resistance is much smaller than $R_s$?

**A.** For equal contacts the denominator is $1+2a+a^2(1-E^2)$. If $a(1-E^2)\gg2$ and $a\gg1$, its last term dominates. Since $E/(1-E^2)=1/[2\sinh(L/\lambda)]$,

$$\Delta R\simeq\frac{P^2R_s}{2a^2\sinh(L/\lambda)}=\frac{2P^2R_c^2}{(1-P^2)^2R_s\sinh(L/\lambda)}.$$

The signal now falls as $R_c^2$. It also decays more steeply than $e^{-L/\lambda}$ at separations that are not long compared with $\lambda$, so a straight-line fit of $\ln\Delta R$ there would give too short a diffusion length. This limit still needs a contact resistance well above the ferromagnet's own spin resistance, which I have neglected. It also treats the contacts as points: for a contact of width $w$, $R_c$ must stay well above the resistance $w/(\sigma A)$ of the channel beneath it. For the 200 nm contacts considered below, that resistance is 1.6 ohm, too large for this limit to apply. Once $R_c$ is well below 1.6 ohm, their signal falls faster than $R_c^2$.

**Q.** You also assumed long arms. What if the ends are close?

**A.** Suppose each end lies a distance $M$ beyond its nearest contact and absorbs spin, so $v=0$ there. In the tunnel limit, $v\propto\sinh[(M+x)/\lambda]$ to the left of the source and $v\propto\sinh[(M+L-x)/\lambda]$ to the right. Spin balance at the source and the ratio of $v(L)$ to $v_0$ are

$$S=\frac{v_0}{R_s}\left[\coth\frac M\lambda+\coth\frac{M+L}\lambda\right],\qquad
\frac{v(L)}{v_0}=\frac{\sinh(M/\lambda)}{\sinh[(M+L)/\lambda]}.$$

Use $\coth p+\coth q=\sinh(p+q)/(\sinh p\,\sinh q)$ to eliminate $v_0$:

$$v(L)=R_sS\,\frac{\sinh^2(M/\lambda)}{\sinh[(2M+L)/\lambda]},\qquad
\Delta R=2P^2R_s\frac{\sinh^2(M/\lambda)}{\sinh[(2M+L)/\lambda]}.$$

For $M\gg\lambda$ this returns to the simple law, with a leading relative change of $-2e^{-2M/\lambda}$. In the opposite case, $M$ and $L$ both much shorter than $\lambda$, replace each $\sinh$ by its argument:

$$\Delta R\simeq\frac{2P^2M^2}{\sigma A(2M+L)}.$$

The lifetime has dropped out, because spins reach the ends before they relax. Such a device cannot measure $\lambda$ through its dependence on $L$.

**Q.** Let me see numbers for something that could be built.

**A.** Take heavily doped n-type silicon at 300 K with iron/MgO-type tunnel contacts. These are rough typical parameters: electron density $5\times10^{19}$ cm$^{-3}$, mobility 100 cm$^2$/Vs, spin lifetime 1 ns and $P=0.3$. The channel is 80 nm thick and 20000 nm wide, and the contacts span its full width. The centre-to-centre separation is 1000 nm, each contact resistance is 500 ohm, and the current is 0.1 mA.

The conductivity, charge times density times mobility, is 801 S/cm. For the diffusion constant I use Fermi statistics with a six-valley density-of-states mass of 1.06 electron masses. The Fermi level lies 0.032 eV above the band edge, and $D=4.17$ cm$^2$/s. The digits depend on the mass chosen, and values from 1.08 to about 1.18 are also in use for silicon. A mass of 1.18 would give $D=3.95$ cm$^2$/s and lower the signal found below by about 7%. Then

$$\lambda=\sqrt{4.17\times10^{-9}\ \mathrm{cm^2}}=646\ \mathrm{nm}.$$

In centimetres, $\lambda=6.46\times10^{-5}$ and $A=1.6\times10^{-8}$ cm$^2$, so

$$R_s=\frac{6.46\times10^{-5}}{801\times1.6\times10^{-8}}=5.04\ \mathrm{ohm}.$$

The exponential is $e^{-1000/645.9}=0.2126$, and therefore

$$\Delta R=0.09\times5.04\times0.2126=0.096\ \mathrm{ohm}.$$

At 0.1 mA the voltage changes by 9.6 µV. With all else fixed, $\Delta R$ is 0.209 ohm at 500 nm and 0.0205 ohm at 2000 nm. The logarithm of their ratio is 2.322, and $1500/2.322$ gives back 646 nm.

If each contact resistance were lowered to $R_s$, with $P$ held fixed, the general law would give 0.046 ohm. Backflow would then cost about half of the signal.

**Q.** Why bother with Fermi statistics? At room temperature I would set $D$ equal to mobility times thermal energy over charge.

**A.** Here that would be a serious error. The general relation replaces the thermal energy, 0.0259 eV, by $n/\nu$, which is $4.17/100=0.0417$ eV for this channel. With density, mobility and lifetime held fixed, the Boltzmann value of $D$ lowers $\Delta R$ by 48% relative to the Fermi result.

The diffusion length enters both the prefactor and the exponent. At fixed conductivity, $\Delta R\propto\lambda e^{-L/\lambda}$, and hence

$$\frac{d\ln\Delta R}{d\ln\lambda}=1+\frac L\lambda=2.5$$

for this separation. A small relative error in $\lambda$ becomes about two and a half times as large in $\Delta R$. Since $\lambda\propto\sqrt D$ at fixed lifetime, the factor for a small error in $D$ is half of this, about 1.3.

**Q.** The contacts are not points. Suppose each is 200 nm wide.

**A.** Let the injector current be uniform across a width $w$. Averaging the exponential over the source position $\xi$ gives

$$\frac1w\int_{-w/2}^{w/2}e^{\xi/\lambda}\,d\xi=\frac{\sinh u}{u},\qquad u=\frac{w}{2\lambda}.$$

The detector averages $v$ over its own width in the same way, so $\Delta R$ gains a factor $(\sinh u/u)^2$ at fixed centre-to-centre separation. Here $u=0.155$ and the gain is 0.80%. The near edges gain more than the far edges lose.

For point contacts, backflow changes $\Delta R$ by $-0.91$%. For wide contacts it is somewhat weaker, because a spin current crossing the barrier at one place changes $v$ less at the other places under the same contact. The mean distance between two random points in a contact is $w/3$, so to leading order $a$ falls by the factor $1-w/(3\lambda)=0.90$. This estimate puts the backflow loss at about 0.82%; solving the wide-contact problem in full gives 0.83%.

**Q.** The barrier also depletes the silicon beneath it. Does that spoil the one-dimensional channel?

**A.** It thins the channel locally. In a fully depleted layer of width $W$ the field grows linearly to $nW/\varepsilon$, where $\varepsilon$ is the permittivity. The potential drop is its integral, $nW^2/(2\varepsilon)$. For an assumed band bending of 0.5 eV and relative permittivity 11.7, $W=3.6$ nm out of 80 nm. Thinning the channel by that amount under both contacts in the network raises $\Delta R$ by 1.2%.

With finite width, backflow and depletion together, the network gives 0.0976 ohm, 1.2% above the simple law. The separate estimates, $0.80-0.83+1.2$, add up to nearly the same. Doubling the mesh spacing from 5 to 10 nm shifts the network result by 0.002%.

Variations across the thickness $d$ are also harmless here. A profile $\cos(\pi y/d)e^{-\kappa x}$ obeys the diffusion equation with $\kappa^2=1/\lambda^2+\pi^2/d^2$, so it dies within about $d/\pi=25$ nm. With arms of 5000 nm, absorbing ends change $\Delta R$ by less than one part in a million.

**Q.** One more omission: the left arm carries an electric field. It should sweep spins along.

**A.** It does. Let $c$ be the electron velocity in the left arm, positive towards the injector. I take the mobility to be independent of electron energy, so that a spin imbalance drifts at this same velocity. The spin flux there is $-Ds'+cs$, and $s\propto e^{kx}$ requires

$$Dk^2-ck-\frac1\tau=0\quad\Rightarrow\quad k\lambda=\delta+\sqrt{1+\delta^2},\qquad\delta=\frac{c\lambda}{2D}.$$

I took the root that decays towards the left. The flux leaving leftwards is $(Dk-c)s_0=(D/\lambda)(\sqrt{1+\delta^2}-\delta)s_0$, and the flux to the right is still $(D/\lambda)s_0$. For a fixed injected spin current, the signal changes by the factor

$$\frac{2}{1+\sqrt{1+\delta^2}-\delta}\simeq1+\frac\delta2.$$

When the injector extracts electrons, they move towards it, $\delta>0$, and the signal rises by 0.30%. When it injects electrons, the signal falls by 0.30%. A direct drift-diffusion solution at the much larger values $\delta=\pm0.5$ agreed with the factor to within $2\times10^{-4}$.

**Q.** So your corrections are about a percent. Should I expect a real silicon device to match 0.096 ohm that closely?

**A.** No. Those percentages measure omissions within this model, not the uncertainty of its inputs. The density, mobility and film thickness are reasonable for a heavily doped silicon channel, but the polarization and lifetime depend on the particular contacts and doping. Polarization enters squared: if it were 0.1 instead of 0.3, with everything else fixed, $\Delta R$ would fall ninefold to about 0.011 ohm. I have also assumed that $P$ is a constant of the barrier. In practice it can change with bias and be reduced by spin relaxation at the interface, neither of which is included. The model also omits changes of band structure caused by heavy doping.

The applied contact bias is modest, 0.05 V. If all of it falls across a 1 nm barrier, it contributes 0.5 MV/cm, but that is not the total field in the oxide. The assumed band bending of 0.5 eV already implies about 2.8 MV/cm at the silicon surface. Without interface charge, continuity of the electric displacement then gives about 3.3 MV/cm in MgO of relative permittivity 9.8. This is comparable with the rough breakdown scale of several MV/cm for a good film, so the small bias alone does not guarantee a safe margin. The spin splitting at the injector is $2v_0=PIR_s=1.5\times10^{-4}$ eV, far below the thermal energy, which supports linear response in the channel.

**Q.** Then what would persuade you that a measured signal follows this law?

**A.** I would vary $L$ on devices with the same channel and contacts, keeping $R_c\gg R_s$ and the arms long. The slope of $\ln\Delta R$ against $L$ should be $-1/\lambda$, and the intercept at $L=0$ should be $\ln(P^2R_s)$. With $\sigma A$ measured separately, the slope fixes $R_s$ and the intercept then gives $|P|$. Here $L$ is measured centre to centre. Contact width, depletion and residual backflow leave the slope almost unchanged but shift the intercept. For a true $P=0.300$ in this channel, the fit returns 0.302 with 200 nm, 500 ohm contacts, 0.307 with 400 nm contacts, and 0.291 with 200 nm, 50 ohm contacts. Unequal contacts give $|P_1P_2|$ instead, so this measurement alone cannot separate their polarizations. The numerical output below lists the values for the example.

## Values computed for the example and the checks

```
INPUTS (rough typical values)
temperature: 300 K
electron density: 5e+19 cm^-3
mobility: 100 cm2/Vs
spin lifetime: 1 ns
longitudinal mass: 0.92 electron masses
transverse mass: 0.19 electron masses
channel thickness: 80 nm
channel width: 20000 nm
contact separation L: 1000 nm
contact width: 200 nm
arm length: 5000 nm
polarization P: 0.3
contact resistance: 500 ohm
current: 0.1 mA
barrier thickness: 1 nm
band bending: 0.5 eV
relative permittivity: 11.7
RESULTS
density-of-states mass: 1.061 electron masses
Fermi level above band edge: 0.03176 eV
conductivity: 801.1 S/cm
diffusion constant D: 4.172 cm2/s
spin diffusion length: 645.9 nm
channel spin resistance R_s: 5.039 ohm
exp(-L/lambda): 0.2126
Delta R, simple law: 0.09644 ohm
voltage change: 9.644 uV
Delta R at L = 500 nm: 0.2091 ohm
Delta R at L = 2000 nm: 0.02051 ohm
Delta R at L = 3000 nm: 0.004361 ohm
Delta R if contact resistance = R_s: 0.04576 ohm
NEGLECTED EFFECTS (change of Delta R)
backflow into contacts: -0.911 %
finite contact width: +0.801 %
drift, electrons extracted: +0.302 %
drift, electrons injected: -0.302 %
absorbing channel ends: -3.78e-05 %
depletion width: 3.596 nm
depletion under contacts: +1.2 %
Boltzmann instead of Fermi statistics: -48.2 %
Delta R, network with contacts and depletion: 0.09756 ohm
network relative to simple law: +1.16 %
mesh shift, 10 nm relative to 5 nm: +0.00194 %
contact bias: 0.05 V
barrier field: 0.5 MV/cm
spin splitting at injector: 0.0001512 eV
thermal energy: 0.02585 eV
thickness/pi, transverse decay length: 25.46 nm
LARGEST RELATIVE DEVIATIONS IN TESTS
simple law against network: 9.76e-05
general law against network: 7.03e-06
```
